# Field, Potential and Width of a Uniformly Doped Schottky Depletion Layer: a program that tests the result

```python
"""
Uniformly doped n-type Schottky contact: metal at x < 0, semiconductor at x > 0.
Result under test (depletion approximation, potential psi = 0 in neutral bulk):
    W = sqrt(2 eps U / (q N)),   |E|max = q N W / eps = 2 U / W,
    psi(x) = -(q N / (2 eps)) (W - x)^2   for 0 <= x <= W.
U = Vbi - V : total potential drop, V : applied bias (forward positive),
N : donor density, eps : permittivity, q : elementary charge,
VT = kB T / q : thermal voltage, LD = sqrt(eps VT / (q N)) : Debye length.
Internally all quantities are in SI units.
"""
import numpy as np
from scipy.constants import e as q, k as kB, epsilon_0
from scipy.linalg import solve_banded
from scipy.optimize import brentq


def depletion_width(U, N, eps):
    return np.sqrt(2 * eps * U / (q * N))


def depletion_potential(x, U, N, eps):
    W = depletion_width(U, N, eps)
    return -q * N / (2 * eps) * np.clip(W - x, 0, None) ** 2


def solve_tridiagonal(diagonal, rhs):
    """Solve a tridiagonal system whose off-diagonal elements are all 1."""
    bands = np.ones((3, len(rhs)))
    bands[1] = diagonal
    return solve_banded((1, 1), bands, rhs)


def poisson_fixed_edge(edge, U, N, eps, cells=200):
    """Finite-difference Poisson solution with psi(0) = -U, psi(edge) = 0."""
    x = np.linspace(0, edge, cells + 1)
    h = x[1]
    rhs = np.full(cells - 1, -q * N / eps * h**2)
    rhs[0] += U
    psi = np.zeros(cells + 1)
    psi[0] = -U
    psi[1:-1] = solve_tridiagonal(np.full(cells - 1, -2.0), rhs)
    slope_start = (-3 * psi[0] + 4 * psi[1] - psi[2]) / (2 * h)
    slope_edge = (3 * psi[-1] - 4 * psi[-2] + psi[-3]) / (2 * h)
    return x, psi, slope_start, slope_edge


def solve_with_electrons(u_drop, cells=4000):
    """Newton solution of u'' = exp(u) - 1, with u = psi/VT and s = x/LD."""
    w = np.sqrt(2 * u_drop)
    s = np.linspace(0, w + 15, cells + 1)
    h = s[1]
    u = -0.5 * np.clip(w - s, 0, None) ** 2
    u[0], u[-1] = -u_drop, 0.0
    change = np.inf
    for _ in range(60):
        density = np.exp(u[1:-1])
        residual = u[:-2] - 2 * u[1:-1] + u[2:] - h**2 * (density - 1)
        step = solve_tridiagonal(-2 - h**2 * density, -residual)
        u[1:-1] += step
        change = np.max(np.abs(step))
        if change < 1e-6:
            break
    assert change < 1e-6, "Newton iteration did not converge"
    surface_slope = (-3 * u[0] + 4 * u[1] - u[2]) / (2 * h)
    return s, u, surface_slope


# Model parameters
N = 1e16 * 1e6
eps_r = 12.0
eps = eps_r * epsilon_0
Vbi = 0.70
T = 300.0
biases = [0.3, 0.0, -2.1]
VT = kB * T / q
LD = np.sqrt(eps * VT / (q * N))

# Test 1: locate the edge numerically from the zero-field condition
worst_width = worst_field = worst_profile = 0.0
cases = [(Vbi - V, N, eps) for V in biases]
cases += [(0.7, 4 * N, eps), (0.7, N / 10, eps), (1.3, 3 * N, 7 * epsilon_0)]
for U, donors, permittivity in cases:
    args = (U, donors, permittivity)
    edge = brentq(lambda b: poisson_fixed_edge(b, *args)[3],
                  1e-9, 1e-4, xtol=1e-16)
    x, psi, slope_start, _ = poisson_fixed_edge(edge, *args)
    W = depletion_width(*args)
    worst_width = max(worst_width, abs(edge / W - 1))
    for field_formula in (q * donors * W / permittivity, 2 * U / W):
        worst_field = max(worst_field, abs(slope_start / field_formula - 1))
    deviation = np.max(np.abs(psi - depletion_potential(x, *args))) / U
    worst_profile = max(worst_profile, deviation)
# tolerance covers rounding in the differences and in the root search
assert worst_width < 1e-7
assert worst_field < 1e-7
assert worst_profile < 1e-7

print("INPUTS")
print(f"donor density N_D = {N * 1e-6:.1e} cm^-3")
print(f"relative permittivity = {eps_r:.1f}")
print(f"permittivity = {eps:.4e} F/m")
print(f"built-in potential V_bi = {Vbi:.2f} V")
print(f"temperature = {T:.0f} K")
print(f"thermal voltage V_T = {VT * 1e3:.2f} mV")
print(f"Debye length L_D = {LD * 1e9:.1f} nm")
print("NUMERICAL EDGE SEARCH AGAINST CLOSED FORMS")
print(f"cases tested = {len(cases)}")
print(f"largest relative difference, width = {worst_width:.0e}")
print(f"largest relative difference, field = {worst_field:.0e}")
print(f"largest potential difference / U = {worst_profile:.0e}")

# Test 2: restore mobile electrons and measure the error of the approximation
edge_widths = []
for V in biases:
    U = Vbi - V
    W = depletion_width(U, N, eps)
    field = q * N * W / eps
    s, u, surface_slope = solve_with_electrons(U / VT)
    full_field = surface_slope * VT / LD
    first_integral = np.sqrt(2 * q * N / eps
                             * (U - VT * (1 - np.exp(-U / VT))))
    # tolerance covers the second-order grid error
    assert abs(full_field / first_integral - 1) < 2e-5
    excess = field / full_field - 1
    assert abs(excess - VT / (2 * U)) < (VT / U) ** 2
    parabola = depletion_potential(s * LD, U, N, eps)
    max_error = np.max(np.abs(parabola - u * VT))
    assert max_error < VT
    s10, s90 = np.interp(np.log([0.1, 0.9]), u, s)
    edge_widths.append(s90 - s10)
    print(f"BIAS V = {V:+.1f} V")
    print(f"  total drop U = {U:.2f} V")
    print(f"  depletion width W = {W * 1e9:.1f} nm")
    print(f"  W / L_D = {W / LD:.2f}")
    print(f"  maximum field, depletion = {field * 1e-5:.2f} kV/cm")
    print(f"  surface field, with electrons = {full_field * 1e-5:.2f} kV/cm")
    print(f"  depletion field too large by = {100 * excess:.2f} %")
    print(f"  estimate V_T/(2U) = {100 * VT / (2 * U):.2f} %")
    print(f"  largest potential error = {max_error * 1e3:.1f} mV")
    if V == 0.0:
        zero_bias = (U, W, s * LD, u)

# The smeared edge must have the same width at every bias (interpolation error)
assert np.ptp(edge_widths) < 1e-3 * np.mean(edge_widths)
mean_edge = np.mean(edge_widths)
print("EDGE: n/N_D RISES FROM 0.1 TO 0.9 OVER")
print(f"  {mean_edge:.2f} L_D = {mean_edge * LD * 1e9:.0f} nm (all biases)")

U, W, x_full, u_full = zero_bias
exposed_charge = q * N * W
print(f"exposed charge at V = 0: {exposed_charge * 1e5:.2f} nC/cm^2")
print("PROFILE AT V = 0 (psi_full and n/N_D: electrons kept)")
print("x/W   x (nm)  psi (V)  psi_full (V)  E (kV/cm)  n/N_D")
for fraction in (0.0, 0.25, 0.5, 0.75, 1.0):
    x = fraction * W
    psi = depletion_potential(x, U, N, eps)
    E = -q * N / eps * (W - x)
    u_here = np.interp(x, x_full, u_full)
    print(f"{fraction:.2f}  {x * 1e9:6.1f}  {psi:7.4f}  {u_here * VT:11.4f}"
          f"  {E * 1e-5:9.2f}  {np.exp(u_here):.1e}")

print("ALL CHECKS PASSED")
```

Output:

```
INPUTS
donor density N_D = 1.0e+16 cm^-3
relative permittivity = 12.0
permittivity = 1.0625e-10 F/m
built-in potential V_bi = 0.70 V
temperature = 300 K
thermal voltage V_T = 25.85 mV
Debye length L_D = 41.4 nm
NUMERICAL EDGE SEARCH AGAINST CLOSED FORMS
cases tested = 6
largest relative difference, width = 4e-11
largest relative difference, field = 6e-14
largest potential difference / U = 1e-14
BIAS V = +0.3 V
  total drop U = 0.40 V
  depletion width W = 230.3 nm
  W / L_D = 5.56
  maximum field, depletion = 34.73 kV/cm
  surface field, with electrons = 33.59 kV/cm
  depletion field too large by = 3.40 %
  estimate V_T/(2U) = 3.23 %
  largest potential error = 18.7 mV
BIAS V = +0.0 V
  total drop U = 0.70 V
  depletion width W = 304.7 nm
  W / L_D = 7.36
  maximum field, depletion = 45.95 kV/cm
  surface field, with electrons = 45.09 kV/cm
  depletion field too large by = 1.90 %
  estimate V_T/(2U) = 1.85 %
  largest potential error = 20.1 mV
BIAS V = -2.1 V
  total drop U = 2.80 V
  depletion width W = 609.4 nm
  W / L_D = 14.72
  maximum field, depletion = 91.89 kV/cm
  surface field, with electrons = 91.47 kV/cm
  depletion field too large by = 0.46 %
  estimate V_T/(2U) = 0.46 %
  largest potential error = 22.5 mV
EDGE: n/N_D RISES FROM 0.1 TO 0.9 OVER
  3.45 L_D = 143 nm (all biases)
exposed charge at V = 0: 48.82 nC/cm^2
PROFILE AT V = 0 (psi_full and n/N_D: electrons kept)
x/W   x (nm)  psi (V)  psi_full (V)  E (kV/cm)  n/N_D
0.00     0.0  -0.7000      -0.7000     -45.95  1.7e-12
0.25    76.2  -0.3938      -0.4003     -34.46  1.9e-07
0.50   152.4  -0.1750      -0.1880     -22.97  6.9e-04
0.75   228.5  -0.0438      -0.0629     -11.49  8.8e-02
1.00   304.7  -0.0000      -0.0137      -0.00  5.9e-01
ALL CHECKS PASSED
```
